# Why silicon valley subbands can cross but one ladder cannot: a program that tests the result

```python
# RESULT UNDER TEST
# Bound levels of one scalar 1D effective-mass equation with a wall never
# coincide. Silicon twofold (normal mass m_l) and fourfold (normal mass m_t)
# levels can. In a linear well e*F*z they do so only with a band-edge offset D
# (twofold edge minus fourfold edge), at the field F that solves
#   D = (hbar^2/2)^(1/3) (e F)^(2/3) [a_j m_t^(-1/3) - a_i m_l^(-1/3)],
# where a_n are the magnitudes of the zeros of the Airy function Ai.
# Working units: eV, nm, V/nm (1 V/nm = 10 MV/cm); masses in electron masses.
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros, airy

KIN = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m_e), eV nm^2
M_L, M_T = 0.916, 0.190
OFFSET = 0.050                                     # compressive strain, eV
AIRY = -ai_zeros(40)[0]
STEP = 0.02
Z = STEP * np.arange(1, 2000)                      # walls at 0 and 40 nm


def solve(mass, potential, count, step=STEP):
    """Lowest levels and unit-norm grid vectors between two hard walls."""
    t = KIN / (mass * step**2)
    return eigh_tridiagonal(2 * t + potential, -t * np.ones(len(potential) - 1),
                            select='i', select_range=(0, count - 1))


def airy_level(n, mass, field):
    return AIRY[n] * (KIN / mass)**(1 / 3) * field**(2 / 3)


def crossing_formula(i, j, offset):
    bracket = AIRY[j] * M_T**(-1 / 3) - AIRY[i] * M_L**(-1 / 3)
    ratio = offset / (KIN**(1 / 3) * bracket)
    return ratio**1.5 if ratio > 0 else None


def difference(field, i, j, offset):
    """Twofold level i minus fourfold level j, by diagonalization."""
    return (solve(M_L, field * Z, i + 1)[0][i] + offset
            - solve(M_T, field * Z, j + 1)[0][j])


# --- linear well without strain: scaling and frozen order
ratios = []
for field in (0.01, 0.03, 0.10):
    heavy = solve(M_L, field * Z, 2)[0]
    light = solve(M_T, field * Z, 2)[0]
    for n in range(2):
        assert abs(heavy[n] / airy_level(n, M_L, field) - 1) < 5e-4
        assert abs(light[n] / airy_level(n, M_T, field) - 1) < 5e-4
    ratios.append((light[0] / heavy[0], heavy[1] / light[0]))
ratios = np.array(ratios)
assert np.ptp(ratios, axis=0).max() < 1e-3 and ratios.min() > 1.02

# --- crossing of the two lowest levels under compression
f_cross = crossing_formula(0, 0, OFFSET)
f_numeric = brentq(difference, 0.01, 0.08, args=(0, 0, OFFSET), xtol=1e-10)
assert abs(f_numeric / f_cross - 1) < 1e-3
scan = [difference(f, 0, 0, OFFSET) for f in np.geomspace(0.01, 0.15, 25)]
assert np.count_nonzero(np.diff(np.sign(scan))) == 1
assert crossing_formula(0, 0, -OFFSET) is None
assert min(-difference(f, 0, 0, -OFFSET)
           for f in np.geomspace(0.01, 0.15, 12)) > 0

# --- tension: second twofold level meets first fourfold level
TENSILE = -0.005
f_tensile = crossing_formula(1, 0, TENSILE)
f_tensile_num = brentq(difference, 0.01, 0.1, args=(1, 0, TENSILE), xtol=1e-10)
# the two levels are nearly parallel, which magnifies the grid error
assert abs(f_tensile_num / f_tensile - 1) < 5e-3

# --- states at the crossing: mean distance and slope
e_heavy, v_heavy = solve(M_L, f_numeric * Z, 2)
e_light, v_light = solve(M_T, f_numeric * Z, 2)
mean_z = []
for mass, energy, vec in ((M_L, e_heavy[0], v_heavy[:, 0]),
                          (M_T, e_light[0], v_light[:, 0])):
    df = 1e-4
    slope = (solve(mass, (f_numeric + df) * Z, 1)[0][0]
             - solve(mass, (f_numeric - df) * Z, 1)[0][0]) / (2 * df)
    mean = np.sum(Z * vec**2)
    assert abs(slope / mean - 1) < 1e-3
    assert abs(2 * energy / (3 * f_numeric) / mean - 1) < 1e-3
    mean_z.append(mean)
assert mean_z[1] > mean_z[0]

# --- Wronskian of two different-mass states at one common energy
u = v_heavy[:, 0] * np.sign(v_heavy[50, 0]) / np.sqrt(STEP)
v = v_light[:, 0] * np.sign(v_light[50, 0]) / np.sqrt(STEP)
common = e_light[0]
source = (M_T * (f_numeric * Z - common)
          - M_L * (f_numeric * Z + OFFSET - common)) * u * v / KIN
w_integral = cumulative_trapezoid(source, Z, initial=0)
w_direct = (u * np.gradient(v, STEP, edge_order=2)
            - v * np.gradient(u, STEP, edge_order=2))
w_peak = np.abs(w_direct).max()
assert np.abs(w_integral - w_direct).max() < 0.01 * w_peak
assert abs(w_integral[-1]) < 0.01 * w_peak and w_peak > 0.01

# --- an artificial coupling between the ladders would open a gap
COUPLING = 0.001


def coupled_gap(field):
    eh, vh = solve(M_L, field * Z, 8)
    el, vl = solve(M_T, field * Z, 8)
    block = COUPLING * vh.T @ vl
    h = np.block([[np.diag(eh + OFFSET), block], [block.T, np.diag(el)]])
    low = np.linalg.eigvalsh(h)
    return low[1] - low[0]


gap_coupled = minimize_scalar(coupled_gap, method='bounded',
                              bounds=(0.9 * f_cross, 1.1 * f_cross),
                              options={'xatol': 1e-7}).fun
overlap = abs(v_heavy[:, 0] @ v_light[:, 0])
assert abs(gap_coupled / (2 * COUPLING * overlap) - 1) < 0.03

# --- one ladder, two wells in a film: near miss instead of crossing
FILM, HUMP = 10.0, 0.20
zf = STEP * np.arange(1, round(FILM / STEP))
hump = HUMP * np.sin(np.pi * zf / FILM)
ef, vf = solve(M_L, hump, 2)
gap0 = ef[1] - ef[0]
dipole = 2 * abs(np.sum(zf * vf[:, 0] * vf[:, 1]))
order = np.arange(1, 61)
sines = np.sqrt(2 * STEP / FILM) * np.sin(np.outer(zf, order) * np.pi / FILM)
h_sine = (np.diag(KIN / M_L * (order * np.pi / FILM)**2)
          + sines.T @ (hump[:, None] * sines))
e_sine = np.linalg.eigvalsh(h_sine)
assert abs((e_sine[1] - e_sine[0]) / gap0 - 1) < 0.01
tilt_max = 2 * gap0 / dipole
tilts = np.linspace(-tilt_max, tilt_max, 21)
gaps = []
for tilt in tilts:
    lev = solve(M_L, hump + tilt * (zf - FILM / 2), 2)[0]
    gaps.append(lev[1] - lev[0])
gaps = np.array(gaps)
assert np.abs(gaps / np.sqrt(gap0**2 + (tilts * dipole)**2) - 1).max() < 0.02
assert gaps.min() > 0.99 * gap0 > 0

# --- ring: same scalar equation without a wall has degenerate pairs
nr = 200
t_ring = KIN / (M_L * (FILM / nr)**2)
chain = 2 * t_ring * np.eye(nr) - t_ring * (np.eye(nr, k=1) + np.eye(nr, k=-1))
ring = chain.copy()
ring[0, -1] = ring[-1, 0] = -t_ring
e_ring, e_chain = np.linalg.eigvalsh(ring), np.linalg.eigvalsh(chain)
ring_gap, wall_gap = abs(e_ring[2] - e_ring[1]), e_chain[2] - e_chain[1]
assert ring_gap < 1e-9 and wall_gap > 1e-3

# --- sizes of neglected effects (rough typical silicon/oxide inputs)
EPS_S, EPS_OX, BARRIER, M_OX = 11.7, 3.9, 3.1, 0.5
DOPING, SHEET = 2.5e17, 1e11                       # cm^-3, cm^-2
E_OVER_EPS = sc.e / (sc.epsilon_0 * EPS_S) * 1e9   # V nm
IMAGE = (sc.e / (16 * np.pi * sc.epsilon_0) * 1e9
         * (EPS_S - EPS_OX) / (EPS_S * (EPS_S + EPS_OX)))   # eV nm


def depletion_width(field):
    return field / (E_OVER_EPS * DOPING * 1e-21)


def penetration(mass, field):
    """Shift from a finite oxide barrier with continuous u'/mass.

    The decay constant leaves out in-plane momentum. If the oxide interface
    conserves it, the fourfold shift is markedly smaller.
    """
    length = (KIN / (mass * field))**(1 / 3)
    kappa = np.sqrt(M_OX * BARRIER / KIN)
    b = M_OX / (mass * kappa) / length
    root = brentq(lambda x: airy(-x)[0] - b * airy(-x)[1], 1.02, AIRY[0])
    return field * length * (root - AIRY[0])


def shifts(field):
    """Rows: twofold, fourfold. Columns: oxide, image, depletion, inversion."""
    rho = [solve(m, field * Z, 1)[1][:, 0]**2 for m in (M_L, M_T)]
    outside = 1 - np.cumsum(rho[1])
    hartree = E_OVER_EPS * SHEET * 1e-14 * np.cumsum(outside) * STEP
    return np.array([[penetration(m, field), IMAGE * np.sum(r / Z),
                      -field * np.sum(r * Z**2) / (2 * depletion_width(field)),
                      np.sum(r * hartree)] for m, r in zip((M_L, M_T), rho)])


def corrected(field):
    s = shifts(field).sum(axis=1)
    return (airy_level(0, M_L, field) + OFFSET + s[0]
            - airy_level(0, M_T, field) - s[1])


size = shifts(f_cross) * 1e3
f_corrected = brentq(corrected, 0.5 * f_cross, 3 * f_cross)
KT = sc.k * 300 / sc.e
MOBILITY = 500.0                                   # cm^2/Vs
broadening = sc.hbar / (M_T * sc.m_e * MOBILITY * 1e-4)   # hbar/tau in eV


def twofold_share(field):
    n = np.arange(len(AIRY))
    two = 2 * M_T * np.exp(-(airy_level(n, M_L, field) + OFFSET) / KT).sum()
    four = 4 * np.sqrt(M_L * M_T) * np.exp(-airy_level(n, M_T, field) / KT).sum()
    return two / (two + four)


share = [twofold_share(x * f_cross) for x in (0.5, 1.0, 2.0, 4.0)]
assert np.all(np.diff(share) > 0)
DEFORMATION, C_RATIO, LATTICE = 9.0, 0.385, 0.543
strain = OFFSET / (DEFORMATION * (1 + 2 * C_RATIO))
k_apart = 0.85 * 2 * np.pi / LATTICE
width = depletion_width(f_cross)

print(f"normal masses m_l, m_t: {M_L:.3f}, {M_T:.3f} electron masses")
print(f"hbar^2/(2 m_e): {KIN:.5f} eV nm^2")
print(f"Airy zeros a1, a2: {AIRY[0]:.4f}, {AIRY[1]:.4f}")
print("UNSTRAINED LINEAR WELL (0.1, 0.3, 1.0 MV/cm, diagonalized)")
print("first fourfold / first twofold:", np.round(ratios[:, 0], 4))
print("second twofold / first fourfold:", np.round(ratios[:, 1], 4))
print("COMPRESSED CHANNEL")
print(f"offset D: {OFFSET*1e3:.1f} meV")
print(f"deformation potential {DEFORMATION:.1f} eV, C12/C11 {C_RATIO:.3f}")
print(f"in-plane compression needed: {strain*100:.2f} percent")
print(f"crossing field, formula: {f_cross*10:.4f} MV/cm")
print(f"crossing field, diagonalized: {f_numeric*10:.4f} MV/cm")
for x in (0.5, 1.0, 2.0):
    f = x * f_cross
    print(f"at {f*10:.3f} MV/cm: twofold {1e3*(airy_level(0,M_L,f)+OFFSET):.1f}"
          f", fourfold {1e3*airy_level(0,M_T,f):.1f} meV")
print(f"twofold gap E2-E1 at crossing: {(e_heavy[1]-e_heavy[0])*1e3:.1f} meV")
print(f"fourfold gap E2-E1 at crossing: {(e_light[1]-e_light[0])*1e3:.1f} meV")
print(f"mean z twofold, fourfold: {mean_z[0]:.2f}, {mean_z[1]:.2f} nm")
print(f"peak |W| of the two states: {w_peak:.3f} nm^-2")
print(f"in-plane k separation of valleys: {k_apart:.1f} nm^-1")
print(f"artificial coupling {COUPLING*1e3:.1f} meV, overlap {overlap:.3f}")
print(f"gap it would open: {gap_coupled*1e3:.3f} meV")
print("hard-wall twofold share, 300 K, at 0.5, 1, 2, 4 x crossing field:",
      np.round(share, 3))
print("TENSILE CASE, ideal hard-wall well, second twofold with first fourfold")
print(f"offset {TENSILE*1e3:.1f} meV, crossing {f_tensile*10:.3f} MV/cm")
print("ONE LADDER, TWO WELLS")
print(f"film {FILM:.1f} nm, hump {HUMP*1e3:.0f} meV, mass {M_L:.3f}")
print(f"smallest gap: {gap0*1e3:.3f} meV; d = {dipole:.2f} nm")
print(f"gap at tilt near {tilt_max*1e4:.2f} kV/cm: {gaps[-1]*1e3:.3f} meV")
print(f"10 nm ring, levels 2 and 3: gap {ring_gap*1e3:.6f} meV")
print(f"roughly 10 nm walled film, levels 2 and 3: gap {wall_gap*1e3:.2f} meV")
print("NEGLECTED EFFECTS AT THE CROSSING (twofold, fourfold shift in meV)")
print(f"oxide barrier {BARRIER} eV, oxide mass {M_OX}; doping {DOPING:.1e} cm^-3")
for k, name in enumerate(("oxide penetration", "image potential",
                          "depletion curvature", "inversion 1e11 cm^-2")):
    print(f"{name}: {size[0, k]:.2f}, {size[1, k]:.2f}")
print(f"crossing field with these four, first order, fixed doping: {f_corrected*10:.3f} MV/cm")
print(f"at the ideal crossing: depletion width {width:.1f} nm, band bending {f_cross*width/2:.2f} eV")
print(f"kT at 300 K: {KT*1e3:.1f} meV")
print(f"hbar/tau at {MOBILITY:.0f} cm2/Vs, mass m_t: {broadening*1e3:.1f} meV")
print("checks complete")
```

Running it gives:

```
normal masses m_l, m_t: 0.916, 0.190 electron masses
hbar^2/(2 m_e): 0.03810 eV nm^2
Airy zeros a1, a2: 2.3381, 4.0879
UNSTRAINED LINEAR WELL (0.1, 0.3, 1.0 MV/cm, diagonalized)
first fourfold / first twofold: [1.6893 1.6893 1.6894]
second twofold / first fourfold: [1.035  1.035  1.0349]
COMPRESSED CHANNEL
offset D: 50.0 meV
deformation potential 9.0 eV, C12/C11 0.385
in-plane compression needed: 0.31 percent
crossing field, formula: 0.2679 MV/cm
crossing field, diagonalized: 0.2679 MV/cm
at 0.134 MV/cm: twofold 95.7, fourfold 77.2 meV
at 0.268 MV/cm: twofold 122.5, fourfold 122.5 meV
at 0.536 MV/cm: twofold 165.1, fourfold 194.5 meV
twofold gap E2-E1 at crossing: 54.3 meV
fourfold gap E2-E1 at crossing: 91.7 meV
mean z twofold, fourfold: 1.80, 3.05 nm
peak |W| of the two states: 0.170 nm^-2
in-plane k separation of valleys: 9.8 nm^-1
artificial coupling 1.0 meV, overlap 0.841
gap it would open: 1.683 meV
hard-wall twofold share, 300 K, at 0.5, 1, 2, 4 x crossing field: [0.123 0.203 0.423 0.812]
TENSILE CASE, ideal hard-wall well, second twofold with first fourfold
offset -5.0 meV, crossing 0.338 MV/cm
ONE LADDER, TWO WELLS
film 10.0 nm, hump 200 meV, mass 0.916
smallest gap: 0.073 meV; d = 7.11 nm
gap at tilt near 0.20 kV/cm: 0.162 meV
10 nm ring, levels 2 and 3: gap 0.000000 meV
roughly 10 nm walled film, levels 2 and 3: gap 20.32 meV
NEGLECTED EFFECTS AT THE CROSSING (twofold, fourfold shift in meV)
oxide barrier 3.1 eV, oxide mass 0.5; doping 2.5e+17 cm^-3
oxide penetration: -2.28, -10.72
image potential: 11.09, 6.57
depletion curvature: -0.76, -2.16
inversion 1e11 cm^-2: 2.52, 3.52
crossing field with these four, first order, fixed doping: 0.434 MV/cm
at the ideal crossing: depletion width 69.3 nm, band bending 0.93 eV
kT at 300 K: 25.9 meV
hbar/tau at 500 cm2/Vs, mass m_t: 12.2 meV
checks complete
```
